# Why envelopes in a nonparabolic quantum well need not be orthogonal

**Q:** I have solved a 9 nm InGaAs well between InAlAs barriers with an energy-dependent mass. The equation is Hermitian, so its bound states must be orthogonal. Yet with each envelope normalised to one, the first and third overlap by 0.035. Where is my numerical error?

**A:** There need not be one. Write your equation as

$$-\frac{d}{dz}\left[A(E,z)\frac{df}{dz}\right]+E_c(z)f=Ef,\qquad A(E,z)=\frac{\hbar^2}{2m(E,z)} .$$

At a fixed value of $E$ inside $A$, the left side is a Hermitian operator, and all eigenfunctions of that one operator with different eigenvalues are orthogonal. But your first state belongs to the operator with $E=E_1$ in the mass, and your third to the operator with $E=E_3$. The theorem says nothing about eigenfunctions of two different operators.

**Q:** The electron still has a proper Hamiltonian. Its stationary states must be orthogonal in some sense.

**A:** They are, and the sense follows from where the mass came from. Take zero in-plane wave vector and no strain. The heavy holes then decouple, and the wavefunction is

$$\psi=f\,u_c+\sum_j g_j u_j ,\qquad j=\text{light hole, split-off}.$$

The $u$'s are orthonormal zone-centre Bloch functions, taken to be the same in both materials. The envelopes vary slowly over a unit cell, and phases are chosen to make them real. Coupling linear in momentum gives

$$Ef=E_cf+\sum_j(P_jg_j)',\qquad Eg_j=E_jg_j-P_jf' ,$$

with $P_{lh}^2=2P^2/3$ and $P_{so}^2=P^2/3$. This pair is Hermitian: for bound states, $\int f_a(P_jg_b)'dz=-\int P_jf_a'g_b\,dz$, which is the coupling in the second equation. No energy appears inside the operator.

The second equation gives

$$g_j=-\frac{P_jf'}{E-E_j}.$$

Inserting this in the first gives your equation, with

$$A(E,z)=\sum_j\frac{P_j^2}{E-E_j(z)} .$$

The energy dependence of the mass is therefore the trace left by the eliminated valence components. The interface rules follow too. A jump in $f$ would make $f'$ infinite, so $f$ is continuous. Integrating the first equation across an interface makes $\sum_jP_jg_j=-Af'$ continuous.

**Q:** Can you show that those components account for the whole overlap, and not just part of it?

**A:** Yes. Write $A_n=A(E_n,z)$. Multiply the equation for $f_n$ by $f_m$, the equation for $f_m$ by $f_n$, subtract and integrate. The $E_c$ terms cancel:

$$(E_n-E_m)\int f_mf_n\,dz=\int\left[-f_m(A_nf_n')'+f_n(A_mf_m')'\right]dz .$$

Integrate by parts. The end terms vanish because the states are bound, and the interface terms cancel because $f$ and $Af'$ are continuous:

$$(E_n-E_m)\int f_mf_n\,dz=\int(A_n-A_m)f_m'f_n'\,dz .$$

With a constant mass the right side is zero, which is the orthogonality you expected. Here

$$A_n-A_m=\sum_jP_j^2\,\frac{(E_m-E_j)-(E_n-E_j)}{(E_n-E_j)(E_m-E_j)}
=-(E_n-E_m)\sum_j\frac{P_j^2}{(E_n-E_j)(E_m-E_j)} .$$

Divide by $E_n-E_m\neq0$ and recognise the product of two valence envelopes, in which the two minus signs cancel:

$$\int f_mf_n\,dz+\sum_j\int g_{jm}g_{jn}\,dz=0 .$$

Since the Bloch functions are orthonormal, this sum is the overlap of the complete states. The conduction part alone vanishes when the valence part does, and in general nothing forces that.

**Q:** Let me see it in my well. I used a gap of 0.74 eV, a split-off energy of 0.33 eV, a conduction offset of 0.52 eV, a barrier gap of 1.46 eV and a band-edge mass of $0.043\,m_0$.

**A:** The band-edge mass fixes $P$ through

$$\frac{\hbar^2}{2m}=P^2\left[\frac{2}{3E_g}+\frac{1}{3(E_g+\Delta)}\right],$$

where $E_g$ is the gap and $\Delta$ the split-off energy, so $P^2=0.7308$ eV² nm². Measure energy from the conduction edge of the well, and let $V$ be the conduction edge of the barrier. With $w$ for well and $b$ for barrier,

$$k^2=\frac{E}{A_w},\qquad \kappa^2=\frac{V-E}{A_b},\qquad q=\frac{A_b\kappa}{A_w}.$$

An even state is $\cos kz$ inside and decays as $e^{-\kappa(|z|-L/2)}$ outside. Continuity of $Af'$ requires $k\tan(kL/2)=q$. An odd state, $\sin kz$ inside, requires $-k\cot(kL/2)=q$. Both are contained in

$$kL=n\pi+2\arctan(q/k),\qquad n=0,1,2,\ldots$$

There are three bound states, at 0.0583, 0.2044 and 0.3898 eV. For the first and third:

- State 1: $k=0.26563$, $\kappa=0.82925$, $q=0.67390$ nm⁻¹.
- State 3: $k=0.80734$, $\kappa=0.50367$, $q=0.43212$ nm⁻¹.

For the overlap inside the well, use

$$\frac{d}{dz}\left[k_1\sin k_1z\cos k_3z-k_3\cos k_1z\sin k_3z\right]=(k_1^2-k_3^2)\cos k_1z\cos k_3z .$$

Integrate over the well, take out the edge values of the cosines, and replace $k_i\tan(k_iL/2)$ by $q_i$. The two barriers add $2f_1f_3/(\kappa_1+\kappa_3)$, with $f_1,f_3$ at the interface. Hence

$$\int f_1f_3\,dz=2f_1(L/2)f_3(L/2)\left[\frac{q_1-q_3}{k_1^2-k_3^2}+\frac1{\kappa_1+\kappa_3}\right].$$

The bracket is $0.24178/(-0.5812)+1/1.33292=-0.4160+0.7502=0.334$ nm. With the complete states normalised, and the sign of each $f$ chosen positive at the right interface, the edge values are 0.14688 and 0.31192 nm$^{-1/2}$. The conduction overlap is then $2(0.14688)(0.31192)(0.3343)=0.0306$.

The valence overlap, integrated from the $g_j$, is $-0.0306$. Diagonalising the coupled equations for $f$ and both $g_j$ as one matrix, with the same parameters, also gives a conduction overlap of 0.0306.

**Q:** But I found 0.035.

**A:** You gave each $f$ unit norm. The valence shares of states 1 and 3 are 0.046 and 0.179, so their conduction weights are 0.954 and 0.821. Your number is $0.0306/\sqrt{0.954\times0.821}=0.0346$.

**Q:** And if I freeze the masses at their band-edge values?

**A:** Then $A_w$ and $A_b$ are constants. From the definitions,

$$k_1^2-k_3^2=-\frac{A_b}{A_w}(\kappa_1^2-\kappa_3^2),\qquad q_1-q_3=\frac{A_b}{A_w}(\kappa_1-\kappa_3).$$

Their ratio is $-1/(\kappa_1+\kappa_3)$, and the bracket vanishes. The computed frozen-mass overlap is zero to rounding, about $10^{-14}$.

**Q:** So an energy-dependent mass always spoils the orthogonality of the envelopes?

**A:** No. In your flat well, states 1 and 2 have opposite parity and remain orthogonal.

Hard walls are a second exception. Raise $V$ while keeping $P$ and all valence edges fixed, so that the barrier gap grows with $V$ and $A_b$ at a given energy does not change. Then $\kappa$ and $q$ grow as $V^{1/2}$, while the edge values fall as $k/q\propto V^{-1/2}$. In the overlap, the product of edge values contributes $V^{-1}$ and the first term of the bracket $V^{1/2}$, so the result falls as $V^{-1/2}$. Between $V=5\times10^3$ and $5\times10^5$ eV, values that serve the limit and describe no material, the normalised overlap drops from $4.96\times10^{-4}$ to $4.98\times10^{-5}$, close to the expected factor of ten.

In the limit, the envelopes of a uniform well are the usual standing waves, orthogonal whatever the mass does. Their norm still needs correction: since $\int f'^2dz=k^2\int f^2dz$, the valence weight is $\sum_jP_j^2k^2/(E-E_j)^2$ times the conduction weight.

**Q:** Is that normalisation more than bookkeeping? I could keep $\int f^2dz=1$ and call it a convention.

**A:** A convention cannot change how an energy responds to a potential. The correct norm is

$$\int\Big(f^2+\sum_jg_j^2\Big)dz=\int f^2dz-\int\frac{\partial A}{\partial E}f'^2dz=1,$$

because $\partial A/\partial E=-\sum_jP_j^2/(E-E_j)^2$. Now add a small potential energy $U$ to all band edges inside the well. For a normalised state of the full Hermitian operator, the change of the state itself does not contribute to first order, so

$$\frac{dE}{dU}=\int_{\rm well}\Big(f^2+\sum_jg_j^2\Big)dz .$$

For state 3 the right side is 0.789. Shifting the edges and differencing the energies also gives 0.789. Your convention predicts 0.765.

The sign of the error depends on the state. For state 1 your convention gives 0.973 against the correct 0.963. In state 3 the valence part lies more inside the well than the conduction part does; in state 1 it lies less inside. The electron's probability density, averaged over a unit cell, is likewise $f^2+\sum_jg_j^2$; multiplied by the electron's charge, it gives the charge density.

**Q:** Could I simply orthogonalise the envelopes among themselves?

**A:** That removes the symptom and damages the states. Suppose you replace complete state 3 by state 3 minus $c$ times state 1, with $c$ chosen to cancel the conduction overlap. Then $c=0.0306/0.954=0.032$. The complete states were orthogonal before; now their overlap is $-0.032$. The new state also mixes two energies, so it is no longer stationary.

**Q:** A transistor channel has a field across it. Does parity still protect states 1 and 2?

**A:** No. The proof survives, because it never assumed flat edges, but the symmetry is gone. With 0.2 MV/cm across the well, a drop of 0.18 eV, and flat barriers outside, the conduction overlap of states 1 and 2 is 0.0150 and the valence overlap is $-0.0150$. With each $f$ normalised to one, the overlap is $S=0.0164$.

This damages the dipole. Moving the origin by $z_0$ changes $\int f_1zf_2\,dz$ by $-z_0S$. With the origin at the well centre, your convention gives 2.04 nm. With the origin 30 nm to the left, it gives $2.04+30\times0.0164=2.53$ nm. A transition strength cannot depend on that choice.

For the complete states, $z$ multiplies every envelope, and the dipole is 1.99 nm from either origin. It also agrees with the velocity. Acting on a state, the commutator $[H,z]$ leaves $\sum_jP_jg_j$ in the conduction component and $-P_jf$ in each valence component, so

$$(E_m-E_n)z_{mn}=\sum_jP_j\int(f_mg_{jn}-g_{jm}f_n)\,dz .$$

This form also gives 1.99 nm.

**Q:** How far should I trust these figures for a real InGaAs channel?

**A:** The parameters are rough values for InGaAs lattice-matched to InP, with InAlAs barriers. Three changes to the flat-well model move the normalised overlap of 0.0346 only modestly:

- Adding the free-electron kinetic term to the equation for $f$, with $P$ refitted to the same band-edge mass, gives 0.0335.
- Lowering $P^2$ by 10% in the barrier gives 0.0343.
- Widening both gaps by 0.06 eV, a rough allowance for cooling, gives 0.0312 with $P$ and the conduction offset held fixed.

A fourth change matters more and goes the other way. The model puts the whole band-edge mass into $P$, which gives $2m_0P^2/\hbar^2=19$ eV. Tabulated parameters for InGaAs use a larger coupling, offset by a negative energy-independent term from remote bands. Add $(1+2F)\hbar^2/2m_0$ to $A$, with rough values $F=-2.9$ in the well and $-0.6$ in the barrier, and refit $P$ in each layer to masses of $0.043\,m_0$ and $0.075\,m_0$. The normalised overlap becomes 0.044 and the valence share of state 3 becomes 22%. The orthogonality identity is untouched, because a constant in $A$ cancels in $A_n-A_m$, but for the real material these figures are uncertain by about a quarter. The model also omits the kinetic energy of the valence components themselves, whose effect is not estimated here.

A working channel also breaks the assumption of zero in-plane wave vector. At $10^{12}$ cm⁻² the estimated zero-temperature Fermi energy is 0.052 eV above $E_1$ (at 300 K the chemical potential of this model lies lower, about 0.040 eV above $E_1$), and in-plane motion at that energy adds a valence admixture of order 0.065, comparable with the 0.046 already in state 1. The estimate takes a weight of order $P_j^2k_\parallel^2/(E-E_j)^2$, which is roughly the in-plane energy $A_wk_\parallel^2$ divided by $E_1+E_g$. Both figures run high, the Fermi energy by about 10% and the weight by about 50%, partly because they leave out the further rise of the mass with in-plane energy and the renormalisation of the state. Heavy holes then couple as well, so the shares quoted here apply to the subband bottom. If that charge is balanced equally from both sides, it bends the bands by somewhat less than 0.02 eV between the centre and the edge of the well, small beside the 0.18 eV drop considered above. With a gate on one side only, the same charge produces a drop of about 0.06 eV across the well, which is not negligible. If the L-valley edge is taken, roughly, at 0.5 eV, state 3 lies only about 0.11 eV below it, so of the three it is the closest to a valley the model omits.

**Q:** When may I go back to ordinary envelopes?

**A:** When the valence share is small for the accuracy you need. At fixed band-edge mass, $P^2$ grows nearly in proportion to the gap, while $g_j^2$ contains $P_j^2/(E-E_j)^2$. The share therefore falls as the inverse of the gap when the gap is large compared with the confinement energy and the split-off energy. In this model of your well it reaches 18% in state 3, and about 22% with the remote-band term, so there I would keep the $g_j$. They cost one derivative of the $f$ you already have.

## Numbers as computed

```
well width 9.0 nm; band-edge mass 0.043 m0
well gap 0.74 eV; split-off 0.33 eV; offset 0.52 eV
barrier gap 1.46 eV; P^2 = 0.7308 eV^2 nm^2
barrier band-edge mass from model 0.0811 m0
FLAT WELL
state 1: E = 0.05830 eV, well mass 0.0461 m0
  k = 0.26563, kappa = 0.82925, q = 0.67390 1/nm
  f(L/2) = 0.14688 nm^-1/2, valence share 0.04601
  in well: full 0.96277, f only 0.97273
  dE/dU from energies 0.96277
state 2: E = 0.20443 eV, well mass 0.0539 m0
  k = 0.53772, kappa = 0.73077, q = 0.61079 1/nm
  f(L/2) = 0.25166 nm^-1/2, valence share 0.12686
  in well: full 0.89094, f only 0.90075
  dE/dU from energies 0.89094
state 3: E = 0.38983 eV, well mass 0.0637 m0
  k = 0.80734, kappa = 0.50367, q = 0.43212 1/nm
  f(L/2) = 0.31192 nm^-1/2, valence share 0.17907
  in well: full 0.78899, f only 0.76469
  dE/dU from energies 0.78899
closed-form bracket (1,3) 0.33427 nm
conduction overlap (1,3) 0.030629; closed form 0.030629
valence overlap (1,3) -0.030629; sum 1e-14 (abs)
overlap (1,3), each f normalised to 1: 0.034610
full matrix: E = 0.05830, 0.20443, 0.38983 eV
full matrix: conduction overlap (1,3) 0.030630
frozen-mass overlap (1,3) 3e-14 (abs)
normalised overlap, barrier 5e3 eV: 4.959e-04
normalised overlap, barrier 5e5 eV: 4.980e-05
TILTED WELL
field 0.20 MV/cm; drop across well 0.180 eV
E1 = 0.04729 eV, E2 = 0.20541 eV
valence shares 0.05079, 0.12493
conduction overlap (1,2) 0.014968; valence -0.014968
overlap (1,2), each f normalised to 1: 0.016423
full matrix: conduction overlap (1,2) 0.014967
full dipole: position 1.98909, velocity 1.98909 nm
full dipole, origin at -30 nm: 1.98909 nm
f-only dipole, origin at centre: 2.03601 nm
f-only dipole, origin at -30 nm: 2.52870 nm
NEGLECTED EFFECTS (flat well)
normalised overlap (1,3) with free-electron term: 0.03350
normalised overlap (1,3) with barrier P^2 lower by 10%: 0.03433
normalised overlap (1,3) with gaps larger by 0.06 eV: 0.03116
sheet density 1.0e+12 cm^-2: Fermi energy 0.0519 eV above E1
kT at 300 K 0.0259 eV
in-plane valence admixture, order 0.065
band bending at this density, order 0.0146 eV
state 3 decay factor through 10 nm barrier 4.2e-05
L valley (rough 0.5 eV) minus E3: 0.110 eV
```
